# Why a GW gap can look converged while its valence edge is not: a program that tests the result

```python
"""Why a GW gap can look converged while the valence edge is not.

Result under test: with plasmon-pole screening by a uniform electron density,
leaving out empty states above an energy E_cut raises both band edges by nearly
the same amount -T, where
  T = -(2 wp^2/pi) Int_{Qn}^inf dQ / [(Q^2 + 2 w0)(Q^2 + w0)] + width term,
  Qn^2 = 2 (E_cut - E_n).
Symbols (atomic units inside the program): wp plasma frequency, w0 plasmon-pole
energy at Q = 0, Q momentum transfer, E_n and K_n total and kinetic energy of an
edge state, V cell volume, b = 2 pi/a, A strength of V(r) = -A sum_i cos(b x_i).
The explicit side sums over Bloch states of this three-dimensional crystal.
Cutoffs are averaged over +-10 % to smooth the steps of the state count.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
H = 14                                # 1D plane waves run from -H to H
WAVES = np.arange(-H, H + 1)
SHIFTS = np.arange(-8, 9)             # reciprocal vectors in Q
E_REF = 300.0 / HARTREE               # highest explicit cutoff
E_MAX = 1.1 * E_REF
WINDOW = np.linspace(0.9, 1.1, 41)


def bloch_1d(k, b, A):
    matrix = np.diag(((k + WAVES) * b) ** 2 / 2)
    matrix -= A / 2 * (np.eye(2 * H + 1, k=1) + np.eye(2 * H + 1, k=-1))
    return np.linalg.eigh(matrix)


def overlaps(final_vectors, edge_vector, shifts):
    """<m|exp(-iQx)|n> for all final states m and all reciprocal shifts."""
    result = np.zeros((final_vectors.shape[1], len(shifts)))
    for col, g in enumerate(shifts):
        lo, hi = max(-H, -H + g), min(H, H + g)
        result[:, col] = (final_vectors[lo - g + H:hi - g + H + 1].T
                          @ edge_vector[lo + H:hi + H + 1])
    return result


def model_gap(A, b):
    zone_edge = bloch_1d(0.5, b, A)[0]
    centre = bloch_1d(0.0, b, A)[0]
    return zone_edge[1] + 2 * centre[0] - 3 * zone_edge[0]


def make_crystal(name, volume_nm3, electrons, gap_eV, eps_inf):
    V = volume_nm3 / BOHR_NM ** 3
    b = 2 * np.pi / V ** (1 / 3)
    A = brentq(lambda s: model_gap(s, b) - gap_eV / HARTREE, 0.01, 1.0)
    wp = np.sqrt(4 * np.pi * electrons / V)
    return dict(name=name, V=V, b=b, A=A, wp=wp, electrons=electrons,
                w0=wp / np.sqrt(1 - 1 / eps_inf), gap=gap_eV, eps=eps_inf,
                volume_nm3=volume_nm3)


VALENCE = [(0.5, 0), (0.5, 0), (0.5, 0)]       # (k in units of b, 1D band)
CONDUCTION = [(0.5, 1), (0.0, 0), (0.0, 0)]


def edge_properties(cr, edge):
    """Energy, kinetic energy and sum_i <cos(b x_i)> of an edge state."""
    energy = kinetic = cosine = 0.0
    for k, band in edge:
        e, vec = bloch_1d(k, cr["b"], cr["A"])
        c = vec[:, band]
        energy += e[band]
        kinetic += np.sum(c ** 2 * ((k + WAVES) * cr["b"]) ** 2) / 2
        cosine += np.sum(c[1:] * c[:-1])
    return energy, kinetic, cosine


def explicit_sum(cr, edge, mesh, modulation=0.0, screen_cut=100 / HARTREE):
    """Self-energy terms state by state; if modulation is nonzero, only the
    extra terms from density n(r) = n0 [1 + modulation sum_i cos(b x_i)]."""
    b, A, wp, w0 = cr["b"], cr["A"], cr["wp"], cr["w0"]
    E_n = edge_properties(cr, edge)[0]
    lowest = bloch_1d(0.0, b, A)[0][0]
    half = mesh // 2
    qs = (np.arange(half) + 0.5) / mesh
    tables = []
    for k, band in edge:
        c = bloch_1d(k, b, A)[1][:, band]
        row = []
        for q in qs:
            e, vec = bloch_1d(k - q, b, A)
            keep = e <= E_MAX - 2 * lowest
            row.append((e[keep], overlaps(vec[:, keep], c, SHIFTS)))
        tables.append(row)
    energies, terms, weights = [], [], []
    slope = lost = 0.0
    for ix in range(half):
        for iy in range(half):
            for iz in range(iy, half):          # y and z are equivalent
                weight = (1 if iy == iz else 2) / half ** 3
                parts = [tables[0][ix], tables[1][iy], tables[2][iz]]
                eps = (parts[0][0][:, None, None] + parts[1][0][None, :, None]
                       + parts[2][0][None, None, :])
                index = np.nonzero(eps <= E_MAX)
                eps_m = eps[index]
                occupied = (index[0] + index[1] + index[2]) == 0
                sign = np.where(occupied, 1.0, -1.0)[:, None]
                M = [parts[i][1][index[i]] for i in range(3)]
                Q = np.meshgrid(*[(qs[j] + SHIFTS) * b for j in (ix, iy, iz)],
                                indexing="ij")
                Q = [component.ravel() for component in Q]
                Q2 = Q[0] ** 2 + Q[1] ** 2 + Q[2] ** 2
                total = np.zeros(len(eps_m))
                for axis in (range(3) if modulation else [None]):
                    factors = [m ** 2 for m in M]
                    if axis is None:
                        omega = w0 + Q2 / 2
                        coupling = 4 * np.pi / Q2 * wp ** 2 / (2 * omega)
                    else:
                        factors[axis] = np.zeros_like(M[axis])
                        factors[axis][:, :-1] = (M[axis][:, :-1]
                                                 * M[axis][:, 1:])
                        P2 = Q2 + 2 * b * Q[axis] + b ** 2
                        omega = w0 + (Q2 + P2) / 4
                        coupling = (modulation * 4 * np.pi * wp ** 2
                                    * (Q2 + b * Q[axis]) / (Q2 * P2)
                                    / (2 * omega))
                    strength = (factors[0][:, :, None, None]
                                * factors[1][:, None, :, None]
                                * factors[2][:, None, None, :])
                    strength = strength.reshape(len(eps_m), -1)
                    denominator = (E_n - eps_m)[:, None] + sign * omega
                    term = strength * coupling / denominator
                    total += term.sum(axis=1)
                    if axis is None:
                        slope += weight / cr["V"] * np.sum(term / denominator)
                        low = (eps_m <= screen_cut) & ~occupied
                        high = Q2 / 2 > screen_cut
                        lost += weight / cr["V"] * term[np.ix_(low, high)].sum()
                energies.append(eps_m)
                terms.append(total * weight / cr["V"])
                weights.append(np.full(len(eps_m), weight))
    energies = np.concatenate(energies)
    order = np.argsort(energies)

    def running(parts):
        return np.concatenate([[0.0], np.cumsum(np.concatenate(parts)[order])])
    return dict(e=energies[order], sigma=running(terms), count=running(weights),
                Z=1 / (1 + slope), lost=lost)


def averaged(data, key, cutoff):
    return data[key][np.searchsorted(data["e"], WINDOW * cutoff)].mean()


def leading_tail(cr, D):
    """Common tail, closed form; D = E_cut - E_n."""
    w0, Qn = cr["w0"], np.sqrt(2 * D)
    r1, r2 = np.sqrt(w0), np.sqrt(2 * w0)
    return (-2 * cr["wp"] ** 2 / (np.pi * w0)
            * (np.arctan(r1 / Qn) / r1 - np.arctan(r2 / Qn) / r2))


def width_tail(cr, D, K):
    """Second-moment correction from the momentum spread of the edge state."""
    w0 = cr["w0"]

    def w(u):
        return cr["wp"] ** 2 * K / (3 * np.pi) * np.sqrt(2 * u) / (w0 + u)
    far = quad(lambda u: 2 * w(u) / (2 * u + w0) ** 3, D, np.inf)[0]
    s = 2 * D + w0
    boundary = w(D) / s * (1 / (2 * D) - 1 / (w0 + D) - 2 / s)
    return -(far - 2 * w(D) / s ** 2 - boundary)


def tail(cr, cutoff, E_n, K_n):
    return np.mean([leading_tail(cr, x * cutoff - E_n)
                    + width_tail(cr, x * cutoff - E_n, K_n) for x in WINDOW])


# Rough typical inputs: cell volume, valence electrons, gap, optical constant.
oxide = make_crystal("HfO2-like", 0.035, 16, 6.0, 4.4)
silicon = make_crystal("Si-like", 0.040, 8, 1.1, 12.0)

# Moments of the transition strength, one dimension, complete set of states.
b, A, q, shift = oxide["b"], oxide["A"], 0.25, 3
e_edge, v_edge = bloch_1d(0.5, b, A)
e_fin, v_fin = bloch_1d(0.5 - q, b, A)
Q_test = (q + shift) * b
for band in (0, 1):
    prob = overlaps(v_fin, v_edge[:, band], [shift])[:, 0] ** 2
    mean = np.sum(prob * e_fin)
    p2 = np.sum(v_edge[:, band] ** 2 * ((0.5 + WAVES) * b) ** 2)
    assert abs(prob.sum() - 1) < 1e-7
    assert abs(mean - e_edge[band] - Q_test ** 2 / 2) < 1e-6
    variance = np.sum(prob * (e_fin - mean) ** 2)
    assert abs(variance / (Q_test ** 2 * p2) - 1) < 1e-5

# Closed form against quadrature of the original integrand, and the 1/N limit.
for cr in (oxide, silicon):
    w0, wp = cr["w0"], cr["wp"]

    def integrand(Q):
        omega = w0 + Q ** 2 / 2
        g = 4 * np.pi / Q ** 2 * wp ** 2 / (2 * omega)
        return -Q ** 2 / (2 * np.pi ** 2) * g / (Q ** 2 / 2 + omega)
    D = 100 / HARTREE
    direct = quad(integrand, np.sqrt(2 * D), np.inf, epsabs=1e-12)[0]
    assert abs(direct / leading_tail(cr, D) - 1) < 1e-6
    D = 1e5 / HARTREE
    orbitals = cr["V"] * (2 * D) ** 1.5 / (6 * np.pi ** 2)
    limit = -4 * cr["electrons"] / (9 * np.pi ** 2 * orbitals)
    assert abs(leading_tail(cr, D) / limit - 1) < 2e-3

# Width coefficient: direct integral for a free electron of momentum k,
# cutoff momentum 1, high-cutoff limit of the coupling.
nodes, node_w = np.polynomial.legendre.leggauss(40)
k_free, ratio = 0.1, 0.0
for mu, weight_mu in zip(nodes, node_w):
    a_mu = k_free * mu
    top = 1 / (a_mu + np.sqrt(a_mu ** 2 + 1))
    x = top * (nodes + 1) / 2
    ratio += 3 * weight_mu / 2 * top / 2 * np.sum(
        node_w * x ** 2 / (1 - a_mu * x))
width_coefficient = (ratio - 1) / k_free ** 2
assert abs(width_coefficient - 0.7) < 0.005

# Explicit sums over crystal states against the derived tail.
CUTS = [75.0, 100.0, 150.0, 200.0]
errors, sums, props = {}, {}, {}
for cr in (oxide, silicon):
    name = cr["name"]
    for label, edge in (("v", VALENCE), ("c", CONDUCTION)):
        props[name, label] = edge_properties(cr, edge)
        sums[name, label] = explicit_sum(cr, edge, 6)
    for cut in CUTS:
        found, derived = {}, {}
        for label in "vc":
            E_n, K_n, _ = props[name, label]
            data = sums[name, label]
            beyond = tail(cr, E_REF, E_n, K_n)
            found[label] = (averaged(data, "sigma", cut / HARTREE)
                            - averaged(data, "sigma", E_REF))
            derived[label] = beyond - tail(cr, cut / HARTREE, E_n, K_n)
            errors[name, label, cut] = (found[label] - beyond) * HARTREE
            if cut in (100.0, 150.0):
                # remaining terms are of higher order in 1/E_cut
                assert abs(found[label] / derived[label] - 1) < 0.03
        gap_found = found["c"] - found["v"]
        gap_derived = derived["c"] - derived["v"]
        if cut in (100.0, 150.0):
            assert abs(gap_found - gap_derived) < 0.02 * found["v"]
            assert abs(gap_found) < 0.10 * found["v"]
        if cut == 100.0:
            errors[name, "test"] = [1e3 * HARTREE * value for value in (
                found["v"], derived["v"], gap_found, gap_derived)]
            counted = averaged(sums[name, "v"], "count", cut / HARTREE)
            free = cr["V"] * (2 * cut / HARTREE) ** 1.5 / (6 * np.pi ** 2)
            assert abs(counted / free - 1) < 0.03

# Density weighting: the extra tail follows the density seen by each edge.
MODULATION = 0.1
extra = {}
local = {}
for label, edge in (("v", VALENCE), ("c", CONDUCTION)):
    data = explicit_sum(oxide, edge, 4, modulation=MODULATION)
    E_n, K_n, cosine = props["HfO2-like", label]
    reference = averaged(data, "sigma", E_REF)
    extra[label] = [averaged(data, "sigma", c / HARTREE) - reference
                    for c in (100.0, 150.0)]
    local[label] = MODULATION * cosine * (
        tail(oxide, E_REF, E_n, K_n) - tail(oxide, 150 / HARTREE, E_n, K_n))
for label in "vc":
    # gradient terms of relative order b^2/E_cut are left out of the local rule
    assert abs(extra[label][1] - local[label]) < 0.25 * abs(local["v"])

ox, si = "HfO2-like", "Si-like"
gap_error = {n: errors[n, "c", 100.0] - errors[n, "v", 100.0] for n in (ox, si)}
vbo_error = errors[si, "v", 100.0] - errors[ox, "v", 100.0]
cbo_error = errors[ox, "c", 100.0] - errors[si, "c", 100.0]
assert abs(vbo_error) > 3 * max(abs(value) for value in gap_error.values())

print("Rough inputs and model crystals (energies from average potential)")
for cr in (oxide, silicon):
    n = cr["name"]
    print(f"{n}: cell {cr['volume_nm3']:.3f} nm^3, {cr['electrons']} electrons,"
          f" gap {cr['gap']:.1f} eV, eps_inf {cr['eps']:.1f}")
    print(f"  cosine strength A {cr['A']*HARTREE:.2f} eV, plasma energy "
          f"{cr['wp']*HARTREE:.1f} eV, w0 {cr['w0']*HARTREE:.1f} eV")
    for label in "vc":
        E_n, K_n, cosine = props[n, label]
        print(f"  edge {label}: E {E_n*HARTREE:.2f} eV, K {K_n*HARTREE:.2f} eV,"
              f" sum of <cos> {cosine:.3f}")
print(f"Width coefficient from free-electron integral: {width_coefficient:.4f}")
print("Shift from cutoff 100 to 300 eV: explicit / formula (meV)")
for n in (ox, si):
    t = errors[n, "test"]
    print(f"  {n}: valence edge {t[0]:.1f} / {t[1]:.1f}, "
          f"gap {t[2]:.1f} / {t[3]:.1f}")
print("Error left by truncation (positive = too high or too wide)")
for n in (ox, si):
    for cut in CUTS:
        N = averaged(sums[n, "v"], "count", cut / HARTREE)
        ev, ec = errors[n, "v", cut], errors[n, "c", cut]
        print(f"  {n}, cutoff {cut:.0f} eV, {N:.0f} orbitals per cell: "
              f"valence {1e3*ev:.0f} meV, gap {1e3*(ec-ev):.1f} meV")
print(f"Valence offset error at 100 eV: {1e3*vbo_error:.0f} meV")
print(f"Conduction offset error at 100 eV: {1e3*cbo_error:.0f} meV")
kT = const.k * 300 / const.e
print(f"Size of valence offset error over kT at 300 K: {abs(vbo_error)/kT:.1f}")
print("Neglected effects, HfO2-like crystal, cutoff 100 eV")
ev, ec = [1e3 * HARTREE * extra[s][0] for s in "vc"]
print(f"  density wave amplitude {MODULATION:.2f}, states 100 to 300 eV:")
print(f"    added error valence {ev:.1f} meV, conduction {ec:.1f} meV, "
      f"gap {ec-ev:.1f} meV")
ev, ec = [-1e3 * HARTREE * sums[ox, s]["lost"] for s in "vc"]
print(f"  screening also truncated: added error valence {ev:.1f} meV, "
      f"gap {ec-ev:.1f} meV")
Zv, Zc = sums[ox, "v"]["Z"], sums[ox, "c"]["Z"]
ev, ec = [1e3 * errors[ox, s, 100.0] for s in "vc"]
print(f"  renormalization Z (coarse Q mesh): valence {Zv:.3f}, conduction {Zc:.3f}")
print(f"    errors with Z: valence {Zv*ev:.0f} meV, gap {Zc*ec-Zv*ev:.1f} meV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Rough inputs and model crystals (energies from average potential)
HfO2-like: cell 0.035 nm^3, 16 electrons, gap 6.0 eV, eps_inf 4.4
  cosine strength A 8.20 eV, plasma energy 25.1 eV, w0 28.6 eV
  edge v: E -3.30 eV, K 11.87 eV, sum of <cos> 1.851
  edge c: E 2.70 eV, K 7.65 eV, sum of <cos> 0.605
Si-like: cell 0.040 nm^3, 8 electrons, gap 1.1 eV, eps_inf 12.0
  cosine strength A 4.30 eV, plasma energy 16.6 eV, w0 17.3 eV
  edge v: E 2.70 eV, K 10.10 eV, sum of <cos> 1.721
  edge c: E 3.80 eV, K 4.68 eV, sum of <cos> 0.207
Width coefficient from free-electron integral: 0.6986
Shift from cutoff 100 to 300 eV: explicit / formula (meV)
  HfO2-like: valence edge 152.3 / 152.8, gap 11.8 / 11.8
  Si-like: valence edge 81.7 / 81.7, gap -1.0 / -1.0
Error left by truncation (positive = too high or too wide)
  HfO2-like, cutoff 75 eV, 52 orbitals per cell: valence 280 meV, gap 24.0 meV
  HfO2-like, cutoff 100 eV, 80 orbitals per cell: valence 197 meV, gap 12.7 meV
  HfO2-like, cutoff 150 eV, 146 orbitals per cell: valence 116 meV, gap 4.9 meV
  HfO2-like, cutoff 200 eV, 225 orbitals per cell: valence 78 meV, gap 2.5 meV
  Si-like, cutoff 75 eV, 59 orbitals per cell: valence 153 meV, gap -1.4 meV
  Si-like, cutoff 100 eV, 91 orbitals per cell: valence 102 meV, gap -1.1 meV
  Si-like, cutoff 150 eV, 167 orbitals per cell: valence 57 meV, gap -0.5 meV
  Si-like, cutoff 200 eV, 257 orbitals per cell: valence 37 meV, gap -0.3 meV
Valence offset error at 100 eV: -94 meV
Conduction offset error at 100 eV: 108 meV
Size of valence offset error over kT at 300 K: 3.6
Neglected effects, HfO2-like crystal, cutoff 100 eV
  density wave amplitude 0.10, states 100 to 300 eV:
    added error valence 24.8 meV, conduction 9.0 meV, gap -15.9 meV
  screening also truncated: added error valence 42.2 meV, gap -14.9 meV
  renormalization Z (coarse Q mesh): valence 0.879, conduction 0.881
    errors with Z: valence 173 meV, gap 11.7 meV
ALL CHECKS PASSED
```
